# Spin-1 and spin-3/2 rotation matrices for a tilted Stern-Gerlach magnet

**Question**

A beam of atoms flies along $y$ and leaves a first Stern-Gerlach magnet whose field points along $z$. All but one of the sub-beams are blocked, so the survivors have the largest projection: $m=+1$ for a spin-1 particle, $m=3/2$ for a spin-3/2 atom such as ground-state nitrogen. They enter a second magnet, turned about the beam line by an angle $\beta$. I am asked to tabulate $d^1(\beta)$ and $d^{3/2}(\beta)$ and give the fraction of atoms in each spot. For spin 1/2 I know the fractions are $\cos^2(\beta/2)$ and $\sin^2(\beta/2)$, but I cannot see how to exponentiate $J_y$ for larger spin, and I do not know whether to square a row or a column. Also, why does the spin not simply follow the field as it turns from one magnet to the next?

**Answer**

## Conventions

I use Rydberg atomic units: $\hbar=1$, $m_e=1/2$, energy in Ry, length in bohr, time in $\hbar/\mathrm{Ry}$. The basis $|jm\rangle$ is ordered $m=j,\dots,-j$, with $J_\pm=J_x\pm iJ_y$ and
$$J_\pm|jm\rangle=\sqrt{j(j+1)-m(m\pm1)}\,|j,m\pm1\rangle .$$
The rotation is active, $R(\beta)=e^{-i\beta J_y}$, and $d^j_{m'm}(\beta)=\langle jm'|R(\beta)|jm\rangle$, with rows $m'$ and columns $m$. The axis of the second magnet is $\mathbf n=(\sin\beta,0,\cos\beta)$. Write $c=\cos(\beta/2)$, $s=\sin(\beta/2)$.

Since $J_y=(J_+-J_-)/2i$, the matrix
$$A=-iJ_y=\tfrac12(J_--J_+)$$
is real. It is antisymmetric because $J_-=J_+^T$. Hence $d=e^{\beta A}$ is real and $d^T=e^{-\beta A}=d(-\beta)=d^{-1}$.

## What the tilted magnet measures

An ideal analyser sorts atoms by the eigenvalue of $\mathbf n\cdot\mathbf J$, so we need its eigenstates. $R$ commutes with $J_y$ and $R'=-iJ_yR$, so for any fixed operator $X$ we have $(RXR^\dagger)'=-iR[J_y,X]R^\dagger$. With $[J_y,J_z]=iJ_x$ and $[J_y,J_x]=-iJ_z$,
$$(RJ_zR^\dagger)'=RJ_xR^\dagger,\qquad (RJ_xR^\dagger)'=-RJ_zR^\dagger .$$
So $K=RJ_zR^\dagger$ obeys $K''=-K$ with $K(0)=J_z$ and $K'(0)=J_x$, which gives
$$RJ_zR^\dagger=\cos\beta\,J_z+\sin\beta\,J_x=\mathbf n\cdot\mathbf J .$$
Then $\mathbf n\cdot\mathbf J\,R|jm'\rangle=RJ_z|jm'\rangle=m'R|jm'\rangle$, so $R|jm'\rangle$ is the eigenstate for outcome $m'$. An atom that arrives in $|jm\rangle$ has the amplitude
$$\langle jm'|R^\dagger|jm\rangle=\langle jm|R|jm'\rangle^*=d_{mm'}(\beta),\qquad P(m')=d_{mm'}(\beta)^2 .$$
The amplitudes are therefore row $m$ of $d$. The tables will show that a row and the matching column differ only by signs, so for a pure $|jm\rangle$ either gives the right probabilities. For a superposition of different $m$ the signs interfere, and using the column amounts to tilting by $-\beta$.

At $\beta=\pi/2$ the result says $J_x$ is unitarily equivalent to $J_z$. The commutators are cyclic, so the same argument with a rotation about $z$ makes $J_y$ equivalent to $J_x$. Thus $J_y$ has the eigenvalues $j,\dots,-j$, a fact used for spin 3/2.

## Spin 1

Both ladder elements equal $\sqrt2$. $J_+$ sits above the diagonal and $J_-$ below it, so
$$A=\frac1{\sqrt2}\begin{pmatrix}0&-1&0\\1&0&-1\\0&1&0\end{pmatrix},\qquad A^2=\frac12\begin{pmatrix}-1&0&1\\0&-2&0\\1&0&-1\end{pmatrix}.$$
Multiplying $A^2$ by $A$ gives $\frac{1}{2\sqrt2}$ times the rows $(0,2,0)$, $(-2,0,2)$, $(0,-2,0)$, which is $A^3=-A$. Then $A^4=-A^2$, $A^5=A$, and so on, and the series regroups:
$$e^{\beta A}=1+A\Big(\beta-\frac{\beta^3}{3!}+\dots\Big)+A^2\Big(\frac{\beta^2}{2!}-\frac{\beta^4}{4!}+\dots\Big)=1+\sin\beta\,A+(1-\cos\beta)A^2 .$$
Unlike the spin-1/2 case, $A^2$ is not proportional to the identity here, so three matrices $1$, $A$, $A^2$ are needed. The corner diagonal entry is $1-\frac12(1-\cos\beta)=\frac12(1+\cos\beta)$, the central one is $1-(1-\cos\beta)=\cos\beta$, and the others come from one term each:
$$d^1=\begin{pmatrix}\frac{1+\cos\beta}2&-\frac{\sin\beta}{\sqrt2}&\frac{1-\cos\beta}2\\ \frac{\sin\beta}{\sqrt2}&\cos\beta&-\frac{\sin\beta}{\sqrt2}\\ \frac{1-\cos\beta}2&\frac{\sin\beta}{\sqrt2}&\frac{1+\cos\beta}2\end{pmatrix}.$$

## Spin 3/2

With $j(j+1)=15/4$ the elements of $J_+$ acting on $m=\frac12,-\frac12,-\frac32$ are $\sqrt3,\,2,\,\sqrt3$. Then
$$A=\begin{pmatrix}0&-\frac{\sqrt3}2&0&0\\ \frac{\sqrt3}2&0&-1&0\\0&1&0&-\frac{\sqrt3}2\\0&0&\frac{\sqrt3}2&0\end{pmatrix},\quad A^2=\begin{pmatrix}-\frac34&0&\frac{\sqrt3}2&0\\0&-\frac74&0&\frac{\sqrt3}2\\ \frac{\sqrt3}2&0&-\frac74&0\\0&\frac{\sqrt3}2&0&-\frac34\end{pmatrix},$$
$$A^3=\begin{pmatrix}0&\frac{7\sqrt3}8&0&-\frac34\\-\frac{7\sqrt3}8&0&\frac52&0\\0&-\frac52&0&\frac{7\sqrt3}8\\ \frac34&0&-\frac{7\sqrt3}8&0\end{pmatrix}.$$
For instance, row 1 of $A^3=A^2A$ is $-\frac34$ times row 1 of $A$ plus $\frac{\sqrt3}2$ times row 3, which gives $\frac{3\sqrt3}8+\frac{\sqrt3}2=\frac{7\sqrt3}8$ in the second place and $-\frac34$ in the fourth.

A function of a Hermitian matrix is fixed by its values on the eigenvalues, here $\pm\frac12,\pm\frac32$. Write $R=\cos(\beta J_y)-i\sin(\beta J_y)$ and replace each part by a polynomial of the same parity that agrees with it on those four values:
$$\cos(\beta J_y)=a_0+a_2J_y^2,\qquad \sin(\beta J_y)=b_1J_y+b_3J_y^3 .$$
Parity takes care of the negative eigenvalues. For the cosine, with $\cos(3\beta/2)=4c^3-3c$,
$$a_0+\tfrac14a_2=c,\qquad a_0+\tfrac94a_2=4c^3-3c .$$
Subtracting gives $2a_2=4c^3-4c$, so $a_2=-2c(1-c^2)=-2cs^2$, and $a_0=c+\frac12c(1-c^2)=\frac12(3c-c^3)$. For the sine, with $\sin(3\beta/2)=3s-4s^3$, divide each condition by its eigenvalue:
$$b_1+\tfrac14b_3=2s,\qquad b_1+\tfrac94b_3=2s-\tfrac83s^3 .$$
Subtracting gives $b_3=-\frac43s^3$, and then $b_1=2s+\frac13s^3$.

Now $J_y=iA$, so $J_y^2=-A^2$, $-iJ_y=A$ and $-iJ_y^3=-i\,i^3A^3=-A^3$. Therefore
$$d^{3/2}=a_0-a_2A^2+b_1A-b_3A^3 .$$
Number the rows and columns 1 to 4 and use $c^2+s^2=1$:

- $d_{11}=a_0+\frac34a_2=\frac12(3c-c^3)-\frac32c(1-c^2)=c^3$.
- $d_{22}=a_0+\frac74a_2=\frac12(3c^3+3cs^2-c^3)-\frac72cs^2=c(c^2-2s^2)$.
- $d_{13}=-\frac{\sqrt3}2a_2=\sqrt3\,cs^2$.
- $d_{12}=-\frac{\sqrt3}2b_1-\frac{7\sqrt3}8b_3=-\sqrt3\,(s+\frac16s^3-\frac76s^3)=-\sqrt3\,c^2s$.
- $d_{23}=-b_1-\frac52b_3=-2s+3s^3=-s(2c^2-s^2)$.
- $d_{14}=\frac34b_3=-s^3$.

The repeated entries of $A$, $A^2$, $A^3$ give $d_{44}=d_{11}$, $d_{33}=d_{22}$, $d_{24}=d_{13}$, $d_{34}=d_{12}$. The lower triangle follows because $A^2$ is symmetric while $A$ and $A^3$ are antisymmetric:
$$d^{3/2}=\begin{pmatrix}c^3&-\sqrt3c^2s&\sqrt3cs^2&-s^3\\ \sqrt3c^2s&c(c^2-2s^2)&-s(2c^2-s^2)&\sqrt3cs^2\\ \sqrt3cs^2&s(2c^2-s^2)&c(c^2-2s^2)&-\sqrt3c^2s\\ s^3&\sqrt3cs^2&\sqrt3c^2s&c^3\end{pmatrix}.$$
Both tables obey $d_{m'm}=(-1)^{m'-m}d_{mm'}=d_{-m,-m'}$, as can be read off entry by entry. At $\beta=2\pi$, where $c=-1$ and $s=0$, $d^1=+1$ and $d^{3/2}=-1$. The opposite convention $e^{+i\beta J_y}$ transposes both tables, which flips the sign of every entry with $m'-m$ odd.

## The probabilities

Square the first rows, using $\frac12(1+\cos\beta)=c^2$, $\frac12(1-\cos\beta)=s^2$ and $\sin\beta=2cs$, so that $\frac12\sin^2\beta=2c^2s^2$:
$$j=1:\quad P(1,0,-1)=(c^4,\;2c^2s^2,\;s^4),$$
$$j=\tfrac32:\quad P(\tfrac32,\tfrac12,-\tfrac12,-\tfrac32)=(c^6,\;3c^4s^2,\;3c^2s^4,\;s^6).$$
These are the terms of $(c^2+s^2)^{2j}$, so they sum to 1. The binomial form has a reason. Take $2j$ spins 1/2, all up. The product state has $J_z=j$ and is annihilated by $J_+$, so it is $|jj\rangle$. For one spin $4A^2=-1$, so $d^{1/2}=c+2sA$, whose first row is $(c,-s)$. The operator $\mathbf n\cdot\mathbf J$ is a sum of commuting one-spin operators, and in a product state their outcomes are independent: up with probability $c^2$, down with $s^2$. With $k=j-m'$ spins down, $P=\binom{2j}{k}c^{2(2j-k)}s^{2k}$. The argument needs $m=\pm j$; the middle rows are not binomial.

The moments follow directly from the operator. In $|jj\rangle$, $\langle J_x\rangle=0$, so the mean is $j\cos\beta$, the classical projection. The cross term $\langle J_xJ_z+J_zJ_x\rangle=2j\langle J_x\rangle$ vanishes. Also $J_x^2-J_y^2=\frac12(J_+^2+J_-^2)$ has no diagonal element, so $\langle J_x^2\rangle=\frac12[j(j+1)-j^2]=j/2$. Then $\langle(\mathbf n\cdot\mathbf J)^2\rangle=j^2\cos^2\beta+\frac j2\sin^2\beta$, and the variance is $\frac j2\sin^2\beta$.

At $\beta=0$ everything stays in $m'=j$, and at $\beta=\pi$ everything goes to $m'=-j$. For small tilt, $s^2\approx\beta^2/4$ and the first leak is $P(j-1)\approx j\beta^2/2$.

## When the spin follows the field

Your doubt is justified: the result is guaranteed if the state reaches the second magnet unchanged, but a field in the gap can turn the spin on the way. Take the moment $\boldsymbol\mu=-g\mu_B\mathbf J$, ignore nuclear spin, and model the gap as a field of constant size $B$ whose direction turns uniformly in the crossing time $T$:
$$H=\omega\,\mathbf n(\theta)\cdot\mathbf J,\qquad \omega=g\mu_BB,\qquad\theta=\Omega t,\qquad \Omega=\beta/T .$$
A change of field strength at fixed direction at either end of the gap only adds phases to the eigenstates of $\mathbf n\cdot\mathbf J$ and does not affect the probabilities.

Since $\dot\psi=-iH\psi$ and the eigenvalues of $H$ do not exceed $j\omega$ in size, $\|\psi(T)-\psi(0)\|\le j\omega T$. Each final amplitude $a$ then differs from its sudden value $a_0^{\rm s}$ by at most $j\omega T$, and
$$|P-P_{\rm sudden}|=\big||a|-|a_0^{\rm s}|\big|\,\big(|a|+|a_0^{\rm s}|\big)\le2j\omega T .$$
So $j\omega T\ll1$ is a sufficient condition for the sudden result; being an upper bound, it need not be tight.

The model can be solved exactly. Put $\psi=R(\theta)\phi$, so that the components of $\phi(T)$ are the amplitudes in the tilted basis. With $\dot R=-i\Omega J_yR$ we get $i\dot\psi=R(\Omega J_y\phi+i\dot\phi)$, while $H\psi=\omega RJ_zR^\dagger R\phi=R\,\omega J_z\phi$. Hence
$$i\dot\phi=(\omega J_z-\Omega J_y)\phi .$$
For one spin 1/2 the constant Hamiltonian is $\frac W2\mathbf u\cdot\boldsymbol\sigma$ with $W=\sqrt{\omega^2+\Omega^2}$ and $\mathbf u=(0,-\Omega,\omega)/W$. Because $(\mathbf u\cdot\boldsymbol\sigma)^2=1$, the propagator is $\cos\frac{WT}2-i\sin\frac{WT}2\,\mathbf u\cdot\boldsymbol\sigma$. Only $\sigma_y$ flips the spin, so the flip probability is
$$q=\frac{\Omega^2}{W^2}\sin^2\frac{WT}2 .$$
The Hamiltonian is a sum over the $2j$ constituent spins, so they evolve independently and $P(m'=j)=(1-q)^{2j}$. For $\omega\to0$, $WT\to\beta$ and $q\to s^2$, the sudden result. For $\omega T\gg\beta$, $q\le(\beta/\omega T)^2$ is small, the spin follows the field, and one spot is seen.

## Where the spots fall

In the analyser the energy is $g\mu_BB\,m'$. With a uniform gradient $G$ of the field strength along $\mathbf n$, the force along $\mathbf n$ is $F=-g\mu_BG\,m'$. Because $\nabla\cdot\mathbf B=0$ there is also a transverse gradient, but it couples to the transverse spin, which precesses fast, and I take that force to average to zero. Over a length $L$ at speed $v$ the deflection at the exit is $\frac12\frac FM(L/v)^2=FL^2/(4E_{\rm kin})$, using $Mv^2=2E_{\rm kin}$.

## Numbers for $\beta=60^\circ$

Here $c=0.866025$, $s=0.5$, $c^2=0.75$, $s^2=0.25$, $\cos\beta=0.5$, $\sin\beta=0.866025$. The coefficients are $a_0=0.974279$, $a_2=-0.433013$, $b_1=1.041667$, $b_3=-0.166667$. For example $d_{11}=0.974279-0.75\times0.433013=0.649519$ and $d_{23}=-1.041667+2.5\times0.166667=-0.625$. To four places,
$$d^1=\begin{pmatrix}0.7500&-0.6124&0.2500\\0.6124&0.5000&-0.6124\\0.2500&0.6124&0.7500\end{pmatrix},$$
$$d^{3/2}=\begin{pmatrix}0.6495&-0.6495&0.3750&-0.1250\\0.6495&0.2165&-0.6250&0.3750\\0.3750&0.6250&0.2165&-0.6495\\0.1250&0.3750&0.6495&0.6495\end{pmatrix}.$$
For $j=1$: $(3/4)^2=9/16$, $2\cdot\frac34\cdot\frac14=3/8$, $(1/4)^2=1/16$. For $j=3/2$: $(3/4)^3=27/64$, $3\cdot\frac9{16}\cdot\frac14=27/64$, $3\cdot\frac34\cdot\frac1{16}=9/64$, $(1/4)^3=1/64$. The means are $0.5$ and $0.75$, and the variances $0.375$ and $0.5625$.

As chosen inputs take $g=2$ and mass 14 u, roughly those of nitrogen in its ${}^4S_{3/2}$ ground state, and give a model spin-1 particle the same values. Take $E_{\rm kin}=0.004$ Ry, $G=200$ T/m $=1.058354\times10^{-8}$ T/bohr and $L=0.1$ m $=1.889726\times10^9$ bohr. The field stays in tesla, with $\mu_B=4.254382\times10^{-6}$ Ry/T. Because $m_e=1/2$, the mass is half the ratio $M/m_e$, namely $M=12760.22$; forgetting the half spoils the speed. Then
$$v=\sqrt{2\times0.004/12760.22}=7.918\times10^{-4}\ \text{bohr Ry}/\hbar=866.11\ \text{m/s},$$
$$g\mu_BG=2\times4.254382\times10^{-6}\times1.058354\times10^{-8}=9.0053\times10^{-14}\ \text{Ry/bohr},$$
$$\text{spacing}=\frac{9.0053\times10^{-14}\,(1.889726\times10^9)^2}{4\times0.004}=2.0099\times10^7\ \text{bohr}=1.0636\ \text{mm}.$$
The deflection is $-m'$ times the spacing. The counts are expected values for 6400 atoms per beam.

| $j$ | $m'$ | $P$ | count | deflection (mm) |
|---|---|---|---|---|
| 1 | $+1$ | 9/16 | 3600 | $-1.0636$ |
| 1 | $0$ | 3/8 | 2400 | $0$ |
| 1 | $-1$ | 1/16 | 400 | $+1.0636$ |
| 3/2 | $+3/2$ | 27/64 | 2700 | $-1.5954$ |
| 3/2 | $+1/2$ | 27/64 | 2700 | $-0.5318$ |
| 3/2 | $-1/2$ | 9/64 | 900 | $+0.5318$ |
| 3/2 | $-3/2$ | 1/64 | 100 | $+1.5954$ |

For a gap of 1 mm $=1.889726\times10^7$ bohr, $T=1.889726\times10^7/7.918008\times10^{-4}=2.3866\times10^{10}\ \hbar/\mathrm{Ry}=1.1546\times10^{-6}$ s and $\Omega=4.3878\times10^{-11}$ Ry.

With a gap field of $10^{-7}$ T, $\omega=8.5088\times10^{-13}$ Ry, $\omega T=0.02031$, $WT=1.04739$ and $q=0.2499912$. Then $(1-q)^2=0.562513$ and $(1-q)^3=0.421890$. The largest departures from the sudden values are $1.3\times10^{-5}$ and $1.5\times10^{-5}$, far below the bounds $0.0406$ and $0.0609$. The bound is linear in $\omega T$ and holds for any path of the field direction, whereas $q$ depends on $\omega$ only through $W^2=\omega^2+\Omega^2$, so in this model, where the field turns uniformly in one plane, the correction for a start in $m=j$ is of second order. A path of the field direction that leaves the plane can give a first-order correction.

With $10^{-3}$ T, $\omega T=203.07$ and $q=1.898\times10^{-5}$, and the fractions that remain in $m'=j$ are $0.999962$ and $0.999943$. The $d$-matrix prediction fails completely, and the bound, now in the hundreds, says nothing.

Real nitrogen departs from the model in a further way. Its nucleus has spin, and the hyperfine coupling, roughly 10 MHz, acts in a time shorter than $T$. In a weak gap field it would mix the electronic $m$ values, so the table describes an ideal spin 3/2 with nitrogen's mass and $g$.

The numerical check below confirms symbolically that both tables solve $d'=Ad$ with $d(0)=1$, and compares them at twenty angles with the matrix exponential and with rotated symmetric products of spins 1/2. It obtains the probabilities and moments by diagonalising $\mathbf n\cdot\mathbf J$, integrates the Schrödinger equation across the gap in the laboratory frame against the rotating-frame solution and the bound, and recomputes the deflections from Newton's law in SI units.

## Calculated quantities

```
1 Ry = 2.179872e-18 J, 1 bohr = 5.291772e-11 m
time unit hbar/Ry = 4.837769e-17 s, mu_B = 4.254382e-06 Ry/T
input beta = 60 deg = 1.047198 rad, atoms per beam = 6400, g = 2.0
cos b = 0.500000, sin b = 0.866025
c = 0.866025, s = 0.500000, c^2 = 0.750000, s^2 = 0.250000
a0 a2 b1 b3 = +0.974279 -0.433013 +1.041667 -0.166667
j=3/2 A^2 row 1: [-3/4, 0, sqrt(3)/2, 0]
j=3/2 A^2 row 2: [0, -7/4, 0, sqrt(3)/2]
j=3/2 A^2 row 3: [sqrt(3)/2, 0, -7/4, 0]
j=3/2 A^2 row 4: [0, sqrt(3)/2, 0, -3/4]
j=3/2 A^3 row 1: [0, 7*sqrt(3)/8, 0, -3/4]
j=3/2 A^3 row 2: [-7*sqrt(3)/8, 0, 5/2, 0]
j=3/2 A^3 row 3: [0, -5/2, 0, 7*sqrt(3)/8]
j=3/2 A^3 row 4: [3/4, 0, -7*sqrt(3)/8, 0]
d^(2/2) row m'=+1.0: +0.750000 -0.612372 +0.250000
d^(2/2) row m'=+0.0: +0.612372 +0.500000 -0.612372
d^(2/2) row m'=-1.0: +0.250000 +0.612372 +0.750000
d^(3/2) row m'=+1.5: +0.649519 -0.649519 +0.375000 -0.125000
d^(3/2) row m'=+0.5: +0.649519 +0.216506 -0.625000 +0.375000
d^(3/2) row m'=-0.5: +0.375000 +0.625000 +0.216506 -0.649519
d^(3/2) row m'=-1.5: +0.125000 +0.375000 +0.649519 +0.649519
input mass = 14.0 u = 12760.22 (m_e=1/2), E_kin = 0.004 Ry
speed = 7.918008e-04 bohr Ry/hbar = 866.11 m/s
input G = 200.0 T/m = 1.058354e-08 T/bohr
input L = 0.1 m = 1.889726e+09 bohr
g mu_B G = 9.005288e-14 Ry/bohr
spot spacing = 2.009904e+07 bohr = 1.0636 mm
j=1.0 m'=+1.0: P=9/16=0.562500, N=3600, F=-9.0053e-14 Ry/bohr, z=-2.0099e+07 bohr=-1.0636 mm
j=1.0 m'=+0.0: P=3/8=0.375000, N=2400, F=+0.0000e+00 Ry/bohr, z=+0.0000e+00 bohr=+0.0000 mm
j=1.0 m'=-1.0: P=1/16=0.062500, N=400, F=+9.0053e-14 Ry/bohr, z=+2.0099e+07 bohr=+1.0636 mm
j=1.0: sum P=1.000000, mean=0.500000 hbar, var=0.375000 hbar^2
j=1.5 m'=+1.5: P=27/64=0.421875, N=2700, F=-1.3508e-13 Ry/bohr, z=-3.0149e+07 bohr=-1.5954 mm
j=1.5 m'=+0.5: P=27/64=0.421875, N=2700, F=-4.5026e-14 Ry/bohr, z=-1.0050e+07 bohr=-0.5318 mm
j=1.5 m'=-0.5: P=9/64=0.140625, N=900, F=+4.5026e-14 Ry/bohr, z=+1.0050e+07 bohr=+0.5318 mm
j=1.5 m'=-1.5: P=1/64=0.015625, N=100, F=+1.3508e-13 Ry/bohr, z=+3.0149e+07 bohr=+1.5954 mm
j=1.5: sum P=1.000000, mean=0.750000 hbar, var=0.562500 hbar^2
input gap = 0.001 m = 1.889726e+07 bohr
T = 2.386618e+10 hbar/Ry = 1.154591e-06 s, Omega = 4.387788e-11 Ry
input B_gap = 1e-07 T: omega = 8.508764e-13 Ry, omega T = 0.02031
  W T = 1.04739, q = 2.499912e-01
  j=1.0: P = +0.562513 +0.374991 +0.062496
  j=1.0: max|P-P_sudden| = 1.313e-05, 2 j omega T = 0.0406
  j=1.5: P = +0.421890 +0.421870 +0.140617 +0.015623
  j=1.5: max|P-P_sudden| = 1.477e-05, 2 j omega T = 0.0609
input B_gap = 1e-03 T: omega = 8.508764e-09 Ry, omega T = 203.07172
  W T = 203.07442, q = 1.897943e-05
  j=1.0: P = +0.999962 +0.000038 +0.000000
  j=1.0: max|P-P_sudden| = 4.375e-01, 2 j omega T = 406.1434
  j=1.5: P = +0.999943 +0.000057 +0.000000 +0.000000
  j=1.5: max|P-P_sudden| = 5.781e-01, 2 j omega T = 609.2151
```
